# Double-Electron Loss and Circulating Current in Projectile Charge States: verification in Python

```python
"""
Result under test: for a fast projectile with charge states 0, 1, 2 the steady
charge distribution carries the net loop current (positive along 0->2->1->0)
    K = (s02*s21*s10 - s01*s12*s20) / D,
so balance between adjacent charge states fails unless the loop products agree.
Symbols: s[i, j] = cross section for charge change i -> j, in 1e-17 cm2;
F[i] = fraction of projectiles in state i; x = target atoms per area;
D = sum of the spanning-tree weights of the three-state network.
Example: 1 MeV helium in helium gas, with rough round cross sections.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm

UNIT = 1e-17  # cm2
rng = np.random.default_rng(12345)


def generator(s):
    """Matrix G of dF/dx = G F."""
    return s.T - np.diag(s.sum(axis=1))


def steady(s):
    """Steady fractions from the rate equations and normalization."""
    n = len(s)
    a = np.vstack([generator(s), np.ones(n)])
    b = np.zeros(n + 1)
    b[-1] = 1.0
    return np.linalg.lstsq(a, b, rcond=None)[0]


def net(s, F, i, j):
    """Net current on the link i -> j."""
    return F[i] * s[i, j] - F[j] * s[j, i]


def tree_weights(s):
    d0 = s[1, 0]*s[2, 0] + s[1, 0]*s[2, 1] + s[2, 0]*s[1, 2]
    d1 = s[0, 1]*s[2, 1] + s[0, 2]*s[2, 1] + s[2, 0]*s[0, 1]
    d2 = s[0, 2]*s[1, 2] + s[0, 1]*s[1, 2] + s[1, 0]*s[0, 2]
    return [d0, d1, d2]


def loop_formula(s):
    return (s[0, 2]*s[2, 1]*s[1, 0]
            - s[0, 1]*s[1, 2]*s[2, 0]) / sum(tree_weights(s))


def make_rates(s01, s02, s10, s12, s20, s21):
    return np.array([[0, s01, s02], [s10, 0, s12], [s20, s21, 0]], float)


# Symbolic solution of the rate equations against the closed formulas
names = sp.symbols("s01 s02 s10 s12 s20 s21", positive=True)
a01, a02, a10, a12, a20, a21 = names
S = sp.Matrix([[0, a01, a02], [a10, 0, a12], [a20, a21, 0]])
f = sp.symbols("f0:3")
equations = [sum(f[j]*S[j, i] - f[i]*S[i, j] for j in range(3))
             for i in range(2)] + [sum(f) - 1]
solution = sp.solve(equations, f, dict=True)[0]
weights = tree_weights(S)
for i in range(3):
    assert sp.simplify(solution[f[i]] - weights[i]/sum(weights)) == 0
for i, j in ((0, 2), (2, 1), (1, 0)):
    current = solution[f[i]]*S[i, j] - solution[f[j]]*S[j, i]
    assert sp.simplify(current - loop_formula(S)) == 0

# Random networks: chain, equilibrium-type rates, and loop without capture pair
for trial in range(200):
    s = rng.uniform(0.1, 5.0, (3, 3))
    np.fill_diagonal(s, 0)
    chain = s.copy()
    chain[0, 2] = chain[2, 0] = 0
    Fc = steady(chain)
    assert max(abs(net(chain, Fc, 0, 1)), abs(net(chain, Fc, 1, 2))) < 1e-11
    w = rng.uniform(0.1, 3.0, 3)
    thermal = (s + s.T) * w[None, :]
    Ft = steady(thermal)
    assert max(abs(net(thermal, Ft, i, j))
               for i, j in ((0, 1), (1, 2), (0, 2))) < 1e-11
    one_way = s.copy()
    one_way[2, 0] = 0
    assert net(one_way, steady(one_way), 1, 0) > 1e-8

# Example with double capture switched off
base = make_rates(s01=8.0, s02=0.8, s10=0.3, s12=2.5, s20=0.0, s21=1.0)
F = steady(base)
K = net(base, F, 1, 0)
assert np.isclose(K, loop_formula(base), rtol=1e-9)
ratio01 = F[0]*base[0, 1] / (F[1]*base[1, 0])
ratio12 = F[1]*base[1, 2] / (F[2]*base[2, 1])
s01, s02, s10, s12 = base[0, 1], base[0, 2], base[1, 0], base[1, 2]
assert np.isclose(ratio01, s01/(s01 + s02), rtol=1e-9)
assert np.isclose(ratio12, 1/(1 + s10*s02/(s12*(s01 + s02))), rtol=1e-9)
pair = np.array([1, s01/s10, s01/s10*s12/base[2, 1]])
pair /= pair.sum()


def follow_one_ion(s, jumps):
    """Random charge history: jump counts and areal density crossed."""
    total = s.sum(axis=1)
    exits = [(1, 2), (0, 2), (0, 1)]
    first = [s[i, exits[i][0]]/total[i] for i in range(3)]
    count = [[0]*3 for _ in range(3)]
    state = 1
    for u in rng.random(jumps).tolist():
        new = exits[state][0] if u < first[state] else exits[state][1]
        count[state][new] += 1
        state = new
    count = np.array(count)
    column = sum(rng.gamma(count[i].sum())/total[i] for i in range(3))
    return count, column


JUMPS = 1_000_000
count, column_mc = follow_one_ion(base, JUMPS)
loops = count[1, 0] - count[0, 1]
K_mc = loops/column_mc
K_mc_error = np.sqrt(loops)/column_mc
assert abs(K_mc - K) < 5*K_mc_error

# Control: double jumps present, loop products equal
s20_balance = s10*base[2, 1]*s02/(s01*s12)
balanced = base.copy()
balanced[2, 0] = s20_balance
count_b, _ = follow_one_ion(balanced, JUMPS)
double_jumps = count_b[0, 2] + count_b[2, 0]
net_double = count_b[0, 2] - count_b[2, 0]
assert double_jumps > 1000
assert abs(net_double) < 5*np.sqrt(double_jumps)
assert abs(net(balanced, steady(balanced), 1, 0)) < 1e-11

# Gas cell
energy_eV, pressure_torr, temperature, length_cm = 1.0e6, 0.1, 300.0, 100.0
density = pressure_torr*const.torr/(const.k*temperature)*1e-6  # cm-3
column = density*length_cm  # cm-2
mass = const.physical_constants["alpha particle mass"][0]
speed = np.sqrt(2*energy_eV*const.e/mass)  # m/s
F_exit = expm(generator(base)*column*UNIT) @ np.array([0.0, 1.0, 0.0])
exit_currents = [net(base, F_exit, i, j) for i, j in ((0, 2), (2, 1), (1, 0))]
assert np.allclose(exit_currents, K, rtol=0.02)
slow = np.sort(-np.linalg.eigvals(generator(base)).real)[1]

# Double capture scan
scan = [0.0, 0.5*s20_balance, s20_balance, 0.02, 0.03]
scan_rows = []
for value in scan:
    s = base.copy()
    s[2, 0] = value
    Fs = steady(s)
    scan_rows.append((value, net(s, Fs, 1, 0),
                      Fs[0]*s01/(Fs[1]*s10)))
assert scan_rows[1][1] > 0 > scan_rows[3][1]

# Energy loss: Bethe estimate, bare projectile, rough mean excitation energy
mean_excitation_eV = 42.0
mv2 = const.m_e*speed**2
coulomb = const.e**2/(4*np.pi*const.epsilon_0)
stopping = (4*np.pi*2**2*2*coulomb**2/mv2
            * np.log(2*mv2/(mean_excitation_eV*const.e)))  # J m2
stopping_eVcm2 = stopping/const.e*1e4
energy_loss = stopping_eVcm2*column
scale = 1 - energy_loss/energy_eV
slowed = base.copy()
for i, j in ((1, 0), (2, 1)):
    slowed[i, j] *= scale**-4  # rough steep fall of capture with energy
for i, j in ((0, 1), (0, 2), (1, 2)):
    slowed[i, j] *= scale**-1  # rough slow fall of loss with energy
K_slowed = net(slowed, steady(slowed), 1, 0)

# Metastable neutral as a fourth state (index 3), trial values
branch, loss_factor = 0.1, 3.0
four = np.zeros((4, 4))
four[:3, :3] = base
four[1, 0] = s10*(1 - branch)
four[1, 3] = s10*branch
four[3, 1] = loss_factor*s01
four[3, 2] = s02
F4 = steady(four)
K_meta = (F4[0] + F4[3])*s02

# Radiative decay of He+ 2p and time between charge changes
decay_rate = ((2/3)**8*const.alpha**5*const.m_e*const.c**2/const.hbar)*2**4
life_ns = 1e9/decay_rate
change_rate = density*speed*100*UNIT*base[1].sum()
change_ns = 1e9/change_rate

# Rutherford scattering beyond a small laboratory angle, no screening
angle = 5e-3
impact = 2*2*coulomb/(energy_eV*const.e*angle)
scatter_probability = np.pi*impact**2*1e4*column

print("INPUTS (cross sections in 1e-17 cm2, rough round values)")
for i, j in ((0, 1), (0, 2), (1, 0), (1, 2), (2, 0), (2, 1)):
    print(f"sigma{i}{j} = {base[i, j]:.2f}")
print(f"beam energy = {energy_eV/1e6:.1f} MeV; speed = {speed:.3e} m/s")
print(f"cell: {pressure_torr} Torr, {temperature:.0f} K, {length_cm:.0f} cm")
print(f"gas density = {density:.3e} cm-3; column = {column:.3e} cm-2")
print("STEADY STATE, no double capture")
print("tree weights D0, D1, D2 (1e-34 cm4) =",
      *[f"{d:.2f}" for d in tree_weights(base)])
print(f"D = {sum(tree_weights(base)):.2f} 1e-34 cm4")
print("fractions F0, F1, F2 =", *[f"{v:.5f}" for v in F])
print("fractions if adjacent balance assumed =", *[f"{v:.5f}" for v in pair])
print(f"F0 overestimate by that assumption = {100*(pair[0]/F[0]-1):.2f} %")
print("one-way fluxes F_i*sigma_ij (1e-17 cm2):")
for i, j in ((0, 1), (1, 0), (1, 2), (2, 1), (0, 2)):
    print(f"  {i}->{j}: {F[i]*base[i, j]:.5f}")
print(f"loop current K = {K:.5f} 1e-17 cm2 = {K*UNIT:.3e} cm2")
print(f"flux ratio (0->1)/(1->0) = {ratio01:.4f}")
print(f"flux ratio (1->2)/(2->1) = {ratio12:.4f}")
print(f"net loops per ion over a steady column = {K*UNIT*column:.4f}")
print(f"net loops per ion per second = {K*UNIT*density*speed*100:.3e} s-1")
print("RANDOM HISTORY OF ONE ION")
print(f"jumps = {JUMPS}; net loops = {loops}")
print(f"K from history = {K_mc:.5f} +- {K_mc_error:.5f} 1e-17 cm2")
print(f"balanced control: double jumps = {double_jumps}, net = {net_double}")
print("CELL EXIT, He+ entering, speed held fixed")
print("fractions =", *[f"{v:.5f}" for v in F_exit])
print("net currents 0->2, 2->1, 1->0 (1e-17 cm2) =",
      *[f"{v:.5f}" for v in exit_currents])
print(f"slowest relaxation cross section = {slow:.3f} 1e-17 cm2")
print("DOUBLE CAPTURE: sigma20, K (1e-17 cm2), ratio (0->1)/(1->0)")
for value, k, r in scan_rows:
    print(f"  {value:.4f}  {k + 0.0:+.5f}  {r:.4f}")
print(f"sigma20 that cancels K = {s20_balance*UNIT:.2e} cm2")
print("OTHER NEGLECTED EFFECTS")
print(f"stopping cross section (I = {mean_excitation_eV:.0f} eV) = "
      f"{stopping_eVcm2:.2e} eV cm2")
print(f"energy loss in cell = {energy_loss/1e3:.2f} keV")
print(f"change of steady-state K at exit energy = {100*(K_slowed/K-1):+.1f} %")
print(f"metastable trial: branch {branch}, single loss x{loss_factor:.0f}, "
      f"K change = {100*(K_meta/K-1):+.1f} %")
print(f"He+ 2p lifetime = {life_ns:.3f} ns")
print(f"mean time to next charge change of He+ = {change_ns:.1f} ns")
print(f"single scattering beyond {angle*1e3:.0f} mrad = "
      f"{100*scatter_probability:.2f} %")
print("checks complete")
```

It prints:

```
INPUTS (cross sections in 1e-17 cm2, rough round values)
sigma01 = 8.00
sigma02 = 0.80
sigma10 = 0.30
sigma12 = 2.50
sigma20 = 0.00
sigma21 = 1.00
beam energy = 1.0 MeV; speed = 6.944e+06 m/s
cell: 0.1 Torr, 300 K, 100 cm
gas density = 3.219e+15 cm-3; column = 3.219e+17 cm-2
STEADY STATE, no double capture
tree weights D0, D1, D2 (1e-34 cm4) = 0.30 8.80 22.24
D = 31.34 1e-34 cm4
fractions F0, F1, F2 = 0.00957 0.28079 0.70964
fractions if adjacent balance assumed = 0.01060 0.28269 0.70671
F0 overestimate by that assumption = 10.74 %
one-way fluxes F_i*sigma_ij (1e-17 cm2):
  0->1: 0.07658
  1->0: 0.08424
  1->2: 0.70198
  2->1: 0.70964
  0->2: 0.00766
loop current K = 0.00766 1e-17 cm2 = 7.658e-20 cm2
flux ratio (0->1)/(1->0) = 0.9091
flux ratio (1->2)/(2->1) = 0.9892
net loops per ion over a steady column = 0.0246
net loops per ion per second = 1.712e+05 s-1
RANDOM HISTORY OF ONE ION
jumps = 1000000; net loops = 4841
K from history = 0.00766 +- 0.00011 1e-17 cm2
balanced control: double jumps = 10808, net = -136
CELL EXIT, He+ entering, speed held fixed
fractions = 0.00957 0.28080 0.70962
net currents 0->2, 2->1, 1->0 (1e-17 cm2) = 0.00766 0.00762 0.00766
slowest relaxation cross section = 3.410 1e-17 cm2
DOUBLE CAPTURE: sigma20, K (1e-17 cm2), ratio (0->1)/(1->0)
  0.0000  +0.00766  0.9091
  0.0060  +0.00382  0.9548
  0.0120  -0.00000  1.0000
  0.0200  -0.00507  1.0595
  0.0300  -0.01137  1.1327
sigma20 that cancels K = 1.20e-19 cm2
OTHER NEGLECTED EFFECTS
stopping cross section (I = 42 eV) = 1.95e-14 eV cm2
energy loss in cell = 6.29 keV
change of steady-state K at exit energy = +3.9 %
metastable trial: branch 0.1, single loss x3, K change = -6.3 %
He+ 2p lifetime = 0.100 ns
mean time to next charge change of He+ = 16.0 ns
single scattering beyond 5 mrad = 1.34 %
checks complete
```
